# Electron density at the nucleus: large-Z limit and relativistic enhancement: a numerical check

```python
"""Density at the nucleus of heavy neutral atoms (Hartree atomic units).

Result under test, for nonrelativistic mean-field atoms with a point nucleus:
    pi n(0) / (2 Z^3) = zeta(3) - B Z^(-2/3) + O(1/Z),   B > 0,
where B = |phi'(0)|/b comes from the Thomas-Fermi function phi(x), r = b x/Z^(1/3).
Also under test: an estimate of the relativistic enhancement of n(0) for a
uniformly charged nuclear sphere of radius R.
Symbols: P, Q = large and small radial functions, kappa = Dirac quantum number,
a = Z/c, gamma = sqrt(1 - a^2). Levels are found with spectral finite elements.
"""
import numpy as np
from numpy.polynomial.legendre import Legendre
from scipy import constants
from scipy.integrate import solve_ivp, simpson
from scipy.interpolate import CubicSpline
from scipy.linalg import eigh
from scipy.special import gamma as Gamma, zeta
from pyscf import gto, dft

C_LIGHT = 1 / constants.fine_structure
BOHR_FM = constants.physical_constants["Bohr radius"][0] * 1e15
B_LENGTH = 0.5 * (3 * np.pi / 4) ** (2 / 3)
ZETA3 = zeta(3)


class Mesh:
    """Continuous piecewise polynomials on Gauss-Lobatto nodes."""

    def __init__(self, edges, order=10):
        p = order
        leg = Legendre.basis(p)
        inner = np.sort(np.real(leg.deriv().roots()))
        x = np.concatenate(([-1.0], inner, [1.0]))
        lx = leg(x)
        wx = 2 / (p * (p + 1) * lx**2)
        d = lx[:, None] / lx[None, :] / (x[:, None] - x + np.eye(p + 1))
        np.fill_diagonal(d, 0.0)
        d[0, 0], d[-1, -1] = -p * (p + 1) / 4, p * (p + 1) / 4
        ne = len(edges) - 1
        n, nq = ne * p + 1, ne * (p + 1)
        self.order = p
        self.r, self.mass = np.zeros(n), np.zeros(n)
        self.rq, self.wq = np.zeros(nq), np.zeros(nq)
        self.D, pick = np.zeros((nq, n)), np.zeros((nq, n))
        for k in range(ne):
            h = (edges[k + 1] - edges[k]) / 2
            rows = slice(k * (p + 1), (k + 1) * (p + 1))
            cols = slice(k * p, k * p + p + 1)
            self.D[rows, cols] = d / h
            pick[rows, cols] = np.eye(p + 1)
            self.rq[rows] = edges[k] + h * (x + 1)
            self.wq[rows] = h * wx
            self.r[cols] = self.rq[rows]
            self.mass[cols] += h * wx
        safe = self.rq.copy()
        safe[0] = 1.0
        self.over_r = pick / safe[:, None]
        self.over_r[0] = self.D[0]      # P/r tends to P'(0) at the origin


def atom_mesh(z, rmax, elements):
    r0 = 0.5 * B_LENGTH / z ** (1 / 3)
    y = np.linspace(0, 2 * np.arcsinh(np.sqrt(rmax / r0)), elements + 1)
    return Mesh(r0 * np.sinh(y / 2) ** 2)


def levels(mesh, kappa, v_inner, count, weight=0.5):
    """Lowest levels of  integral weight (P' + kappa P/r)^2 + v P^2."""
    op = (mesh.D + kappa * mesh.over_r)[:, 1:-1]
    s = 1 / np.sqrt(mesh.mass[1:-1])
    h = ((op.T * (mesh.wq * weight)) @ op) * s[:, None] * s[None, :]
    h[np.diag_indices_from(h)] += v_inner
    e, vec = eigh(h, subset_by_index=[0, count - 1])
    big_p = np.zeros((len(mesh.r), count))
    big_p[1:-1] = vec * s[:, None]
    return e, big_p


def s_density(mesh, big_p):
    return (mesh.D[0] @ big_p) ** 2 / (4 * np.pi)


def dirac(mesh, kappa, v_inner, v_quad, count, c=C_LIGHT):
    """Energies and centre densities, small component eliminated exactly."""
    op = mesh.D + kappa * mesh.over_r
    energies, centre = [], []
    for k in range(count):
        e = 0.0
        for _ in range(12):
            weight = c * c / (2 * c * c + e - v_quad)
            lam, big_p = levels(mesh, kappa, v_inner, k + 1, weight)
            small_q = weight / c * (op @ big_p[:, k])
            q_norm = np.sum(mesh.wq * small_q**2)
            step = (lam[k] - e) / (1 + q_norm)
            e += step
            if abs(step) < 3e-5 * (1 + abs(e)):
                break
        else:
            raise AssertionError("Dirac level not converged")
        m = mesh.order + 1
        slope2 = (mesh.D[0] @ big_p[:, k]) ** 2
        slope2 += (mesh.D[0, :m] @ small_q[:m]) ** 2
        energies.append(e)
        centre.append(slope2 / (4 * np.pi * (1 + q_norm)))
    return np.array(energies), np.array(centre)


def sphere_potential(z, radius, r):
    outside = -z / np.maximum(r, radius)
    inside = -z / radius * (1.5 - 0.5 * (r / radius) ** 2)
    return np.where(r < radius, inside, outside)


# Thomas-Fermi function: integrate inward from its tail, then rescale.
sigma = (np.sqrt(73) - 7) / 2
x_far, x_near = 3e6, 1e-14
dev = x_far**-sigma
start = [144 / x_far**3 * (1 - dev),
         144 / x_far**4 * (-3 * (1 - dev) + sigma * dev)]


def tf_rhs(t, y):
    x = np.exp(t)
    return [x * y[1], np.sqrt(x) * max(y[0], 0.0) ** 1.5]


tf = solve_ivp(tf_rhs, [np.log(x_far), np.log(x_near)], start, method="DOP853",
               rtol=1e-10, atol=1e-40, dense_output=True)
assert tf.success
phi0 = tf.y[0, -1] - x_near * tf.y[1, -1]
scale = phi0 ** (-1 / 3)
tf_slope = -scale**4 * (tf.y[1, -1] - 2 * np.sqrt(x_near) * phi0**1.5)


def phi(x):
    return tf.sol(np.log(scale * x))[0] / phi0


t_grid = np.linspace(-26, 9, 7001)
kinetic = simpson(np.exp(t_grid / 2) * phi(np.exp(t_grid)) ** 2.5, x=t_grid)
assert abs(kinetic - 5 / 7 * tf_slope) < 2e-5
B = tf_slope / B_LENGTH
print(f"zeta(3) = {ZETA3:.6f}; limit n(0)/Z^3 = {2*ZETA3/np.pi:.5f} bohr^-3")
print(f"TF: -phi'(0) = {tf_slope:.5f}, b = {B_LENGTH:.5f}, B = {B:.5f}")

# Finite elements against hydrogenic densities.
mesh = atom_mesh(50, 25.0, 16)
_, orb = levels(mesh, -1, -50 / mesh.r[1:-1], 5)
hyd = 50**3 / (np.pi * np.arange(1, 6) ** 3)
assert np.max(abs(s_density(mesh, orb) / hyd - 1)) < 1e-5

# Large-Z law: filled s levels of the Thomas-Fermi potential.
deficits = []
for z in (1000, 8000, 64000):
    third = z ** (1 / 3)
    mesh = atom_mesh(z, 200 * B_LENGTH / third, 90)
    r = mesh.r[1:-1]
    e, orb = levels(mesh, -1, -z * phi(r * third / B_LENGTH) / r,
                    int(2 * third) + 4)
    assert e[-1] > 0
    dens = s_density(mesh, orb)
    reduced = np.pi * 2 * dens[e < 0].sum() / (2 * z**3)
    deficits.append((ZETA3 - reduced) * third**2)
    assert reduced < ZETA3
    print(f"TF potential Z={z}: s levels {np.sum(e < 0)}, "
          f"pi n0/2Z^3 = {reduced:.6f}, deficit*Z^(2/3) = {deficits[-1]:.4f}")
    if z == 8000:
        # five-point derivative dE/dn at n = 20
        de_dn = (8 * (e[20] - e[18]) - (e[21] - e[17])) / 12
        fermi_segre = dens[19] / (z / np.pi * de_dn)
        assert abs(fermi_segre - 1) < 0.015
B_extrapolated = 2 * deficits[2] - deficits[1]
assert abs(B_extrapolated - B) < 0.02
print(f"Fermi-Segre ratio, Z=8000, n=20: {fermi_segre:.4f}")
print(f"B extrapolated from levels: {B_extrapolated:.4f}")


def lda_atom(z, shells):
    """Self-consistent spherical exchange-only LDA; shells[l] = occupations."""
    mesh = atom_mesh(z, 25.0, 16)
    r = mesh.r[1:-1]
    d = mesh.D[:, 1:-1]
    stiff_inv = np.linalg.inv((d.T * mesh.wq) @ d)
    v_el = z * (1 - phi(r * z ** (1 / 3) / B_LENGTH)) / r
    for _ in range(150):
        radial, eps, n0 = np.zeros_like(r), [], 0.0
        for l, occ in enumerate(shells):
            e, orb = levels(mesh, -(l + 1), v_el - z / r, len(occ))
            radial += orb[1:-1] ** 2 @ np.array(occ)
            eps.append(e)
            if l == 0:
                n0 = s_density(mesh, orb) @ np.array(occ)
        w = stiff_inv @ (mesh.mass[1:-1] * radial / r) + z * r / mesh.r[-1]
        v_new = w / r - (3 * radial / (4 * np.pi * r**2) / np.pi) ** (1 / 3)
        change = np.max(abs(r * (v_new - v_el)))
        if change < 2e-5:
            return r, v_el, eps, n0
        v_el = v_el + 0.3 * (v_new - v_el)
    raise AssertionError("LDA atom not converged")


configurations = {
    10: [[2, 2], [6]],
    50: [[2] * 5, [6, 6, 6, 2], [10, 10]],
    80: [[2] * 6, [6] * 4, [10] * 3, [14]],
}
atoms, reduced_atoms = {}, []
for z, shells in configurations.items():
    assert sum(map(sum, shells)) == z
    atoms[z] = lda_atom(z, shells)
    n0 = atoms[z][3]
    reduced = np.pi * n0 / (2 * z**3)
    law = ZETA3 - B * z ** (-2 / 3)
    reduced_atoms.append(reduced)
    assert reduced < ZETA3 and abs(reduced - law) * z < 3
    print(f"LDA atom Z={z}: n0 = {n0:.5g} bohr^-3, n0/limit = "
          f"{reduced/ZETA3:.4f}")
    print(f"  two-term law/limit = {law/ZETA3:.4f}, "
          f"Z*(pi n0/2Z^3 - law) = {(reduced-law)*z:.3f}")
assert np.all(np.diff(reduced_atoms) > 0)


def neon_reference(basis):
    mol = gto.M(atom="Ne 0 0 0", basis=basis, verbose=0)
    mf = dft.RKS(mol)
    mf.xc = "slater,"
    mf.grids.level = 4
    mf.kernel()
    assert mf.converged
    return mf.e_tot, mf.mo_energy[:3]


# Uncontracted even-tempered functions leave core and outer shells free.
even_tempered = [[0, [0.06 * 2.2**k, 1.0]] for k in range(19)]
even_tempered += [[1, [0.06 * 2.2**k, 1.0]] for k in range(12)]
own = np.array([atoms[10][2][0][0], atoms[10][2][0][1], atoms[10][2][1][0]])
e_small, eps_small = neon_reference("cc-pvqz")
e_large, eps_large = neon_reference({"Ne": even_tempered})
error_small = np.max(abs(own - eps_small))
error_large = np.max(abs(own - eps_large))
print(f"Ne LDA levels, largest difference to pyscf: even-tempered "
      f"{error_large:.5f}, cc-pVQZ {error_small:.5f} hartree")
assert e_large < e_small
assert error_large < 0.003


def interior(a):
    """Massless Dirac solution in the sphere, g(0)=1; values at the surface."""
    def rhs(x, y):
        v = a * (3 - x * x) / 2
        return [v * y[1], -2 * y[1] / x - v * y[0]]
    x0 = 1e-4
    sol = solve_ivp(rhs, [x0, 1], [1.0, -a * x0 / 2], rtol=1e-9, atol=1e-12)
    return sol.y[:, -1]


for z, mass_number in ((50, 120), (80, 200)):
    radius = 1.2 * mass_number ** (1 / 3) / BOHR_FM
    a = z / C_LIGHT
    g = np.sqrt(1 - a * a)
    surf_g, surf_f = interior(a)
    alpha_s = 0.5 * (surf_f - (surf_f + a * surf_g) / g)
    alpha_p = 0.5 * (surf_g + (surf_g + a * surf_f) / g)
    m_s, m_p = (1 - g) / (2 * alpha_s**2), (1 + g) / (2 * alpha_p**2)
    power, gam = (2 * z * radius) ** (2 * g - 2), Gamma(2 * g + 1)
    est_1s = 2 * power / gam * m_s
    c_s = 2 * (1 + g) * power / gam**2 * m_s
    c_p = 2 * (1 - g) * power / gam**2 * m_p
    # Energy dependence, linear in 1/nu^2: fixed by 1s, and by no p1/2 at n=1.
    k_s = 1 - g**3 * gam / (1 + g)
    h3, h5 = zeta(3, 1 + g), zeta(5, 1 + g)
    estimate = (est_1s + c_s * (h3 - k_s * g * g * h5)
                + c_p * (h3 - g * g * h5)) / ZETA3

    # Direct Dirac levels of the bare finite nucleus, s1/2 and p1/2.
    top = 7

    def bare(rad, kappa, count, c=C_LIGHT):
        edges = np.geomspace(rad, (2 * top**2 + 15 * top) / z, 26)
        msh = Mesh(np.concatenate(([0.0], edges)), 8)
        return dirac(msh, kappa, sphere_potential(z, rad, msh.r[1:-1]),
                     sphere_potential(z, rad, msh.rq), count, c)

    e_s, d_s = bare(radius, -1, top)
    e_p, d_p = bare(radius, 1, top - 1)
    nu = np.arange(top) + g
    sommerfeld = C_LIGHT**2 * (1 / np.sqrt(1 + (a / nu) ** 2) - 1)
    assert np.max(abs(e_s / sommerfeld - 1)) < 2e-3
    assert np.max(abs(e_p / sommerfeld[1:] - 1)) < 2e-3
    unit = z**3 / np.pi
    num_1s = d_s[0] / unit
    high_s, high_p = d_s[-1] * nu[-1]**3 / unit, d_p[-1] * nu[-1]**3 / unit
    tail = (high_s + high_p) * zeta(3, top + g)
    bare_ratio = ((d_s.sum() + d_p.sum()) / unit + tail) / ZETA3
    p_share = (d_p.sum() / unit + high_p * zeta(3, top + g)) / (
        bare_ratio * ZETA3)

    # Radius dependence, and the finite size effect without relativity.
    _, bigger = bare(1.1 * radius, -1, 1)
    exponent = np.log(bigger[0] / d_s[0]) / np.log(1.1)
    _, slow = bare(radius, -1, 1, 1e6)
    size_effect = slow[0] / unit

    # Neutral atom: Dirac levels in the frozen LDA electronic potential.
    r_el, v_el, _, n0 = atoms[z]
    spline = CubicSpline(np.sqrt(r_el), v_el)
    msh = Mesh(np.concatenate(([0.0], np.geomspace(radius, 25.0, 31))), 8)

    def full_potential(r):
        return sphere_potential(z, radius, r) + spline(
            np.sqrt(np.clip(r, r_el[0], r_el[-1])))

    occ_s = np.array(configurations[z][0])
    occ_p = np.array(configurations[z][1]) / 3
    v_in, v_q = full_potential(msh.r[1:-1]), full_potential(msh.rq)
    _, atom_s = dirac(msh, -1, v_in, v_q, len(occ_s))
    _, atom_p = dirac(msh, 1, v_in, v_q, len(occ_p))
    n_rel = atom_s @ occ_s + atom_p @ occ_p
    atom_ratio = n_rel / n0

    print(f"Z={z}, A={mass_number}: R = {radius*BOHR_FM:.3f} fm = "
          f"{radius:.4e} bohr")
    print(f"  a = {a:.5f}, gamma = {g:.5f}, 2ZR = {2*z*radius:.5f}")
    print(f"  X = {power:.4f}, Gamma(2gamma+1) = {gam:.5f}, k = {k_s:.4f}")
    print(f"  zeta(3,1+gamma) = {h3:.5f}, zeta(5,1+gamma) = {h5:.5f}")
    print(f"  surface g = {surf_g:.4f}, f = {surf_f:.4f}")
    print(f"  alpha_s = {alpha_s:.4f}, alpha_p = {alpha_p:.4f}, "
          f"m_s = {m_s:.4f}, m_p = {m_p:.4f}")
    print(f"  1s factor: formula {est_1s:.3f}, Dirac {num_1s:.3f}")
    print(f"  C_s*m_s: formula {c_s:.3f}, Dirac n=7 {high_s:.3f}")
    print(f"  C_p*m_p: formula {c_p:.4f}, Dirac n=7 {high_p:.4f}")
    print(f"  enhancement, bare: estimate {estimate:.3f}, "
          f"Dirac sum {bare_ratio:.3f}")
    print(f"  p1/2 share of bare centre density: {100*p_share:.2f} %")
    print(f"  dln(1s density)/dlnR = {exponent:.4f}, "
          f"2gamma-2 = {2*g-2:.4f}")
    print(f"  nonrel. 1s, sphere/point: {size_effect:.5f}, "
          f"1-1.5ZR = {1-1.5*z*radius:.5f}")
    print(f"  neutral atom: Dirac n(0) = {n_rel:.5g} bohr^-3, "
          f"enhancement {atom_ratio:.3f}")

    assert abs(est_1s / num_1s - 1) < 0.05
    assert abs(c_s / high_s - 1) < 0.06 and abs(c_p / high_p - 1) < 0.08
    assert abs(estimate / bare_ratio - 1) < 0.07
    assert abs(exponent - (2 * g - 2)) < 0.04
    assert abs(size_effect - (1 - 1.5 * z * radius)) < 2e-3
    assert abs(atom_ratio / bare_ratio - 1) < 0.05

print("all assertions hold")
```

Output:

```
zeta(3) = 1.202057; limit n(0)/Z^3 = 0.76525 bohr^-3
TF: -phi'(0) = 1.58807, b = 0.88534, B = 1.79374
TF potential Z=1000: s levels 16, pi n0/2Z^3 = 1.184974, deficit*Z^(2/3) = 1.7083
TF potential Z=8000: s levels 32, pi n0/2Z^3 = 1.197679, deficit*Z^(2/3) = 1.7510
TF potential Z=64000: s levels 65, pi n0/2Z^3 = 1.200949, deficit*Z^(2/3) = 1.7724
Fermi-Segre ratio, Z=8000, n=20: 1.0002
B extrapolated from levels: 1.7937
LDA atom Z=10: n0 = 614.23 bohr^-3, n0/limit = 0.8026
  two-term law/limit = 0.6785, Z*(pi n0/2Z^3 - law) = 1.492
LDA atom Z=50: n0 = 87763 bohr^-3, n0/limit = 0.9175
  two-term law/limit = 0.8901, Z*(pi n0/2Z^3 - law) = 1.649
LDA atom Z=80: n0 = 3.6706e+05 bohr^-3, n0/limit = 0.9368
  two-term law/limit = 0.9196, Z*(pi n0/2Z^3 - law) = 1.655
Ne LDA levels, largest difference to pyscf: even-tempered 0.00002, cc-pVQZ 0.01420 hartree
Z=50, A=120: R = 5.919 fm = 1.1185e-04 bohr
  a = 0.36487, gamma = 0.93106, 2ZR = 0.01119
  X = 1.8580, Gamma(2gamma+1) = 1.76780, k = 0.2611
  zeta(3,1+gamma) = 0.22020, zeta(5,1+gamma) = 0.04355
  surface g = 0.9627, f = -0.1425
  alpha_s = -0.1834, alpha_p = 0.9704, m_s = 1.0253, m_p = 1.0253
  1s factor: formula 2.155, Dirac 2.134
  C_s*m_s: formula 2.354, Dirac n=7 2.317
  C_p*m_p: formula 0.0840, Dirac n=7 0.0817
  enhancement, bare: estimate 2.218, Dirac sum 2.192
  p1/2 share of bare centre density: 0.54 %
  dln(1s density)/dlnR = -0.1483, 2gamma-2 = -0.1379
  nonrel. 1s, sphere/point: 0.99150, 1-1.5ZR = 0.99161
  neutral atom: Dirac n(0) = 1.9092e+05 bohr^-3, enhancement 2.175
Z=80, A=200: R = 7.018 fm = 1.3261e-04 bohr
  a = 0.58379, gamma = 0.81191, 2ZR = 0.02122
  X = 4.2606, Gamma(2gamma+1) = 1.45561, k = 0.5700
  zeta(3,1+gamma) = 0.25768, zeta(5,1+gamma) = 0.05883
  surface g = 0.9063, f = -0.2197
  alpha_s = -0.3004, alpha_p = 0.9322, m_s = 1.0424, m_p = 1.0424
  1s factor: formula 6.102, Dirac 5.954
  C_s*m_s: formula 7.596, Dirac n=7 7.280
  C_p*m_p: formula 0.7885, Dirac n=7 0.7565
  enhancement, bare: estimate 6.709, Dirac sum 6.438
  p1/2 share of bare centre density: 1.86 %
  dln(1s density)/dlnR = -0.4023, 2gamma-2 = -0.3762
  nonrel. 1s, sphere/point: 0.98373, 1-1.5ZR = 0.98409
  neutral atom: Dirac n(0) = 2.3262e+06 bohr^-3, enhancement 6.337
all assertions hold
```
